\section*{Why mixed-space phonon interpolation is exact on the grid but distorts between, part 1}

(Sections cited here and not found follow in the second part.)

\section*{Question}

A periodic supercell of a polar insulator yields force constants without the macroscopic field. The mixed-space method restores the LO--TO splitting by adding to every force constant of the supercell one constant, the nonanalytic matrix for the direction of $\mathbf q$ divided by the number of cells, before the Fourier sum is taken. Why does this reproduce the dynamical matrix at the commensurate wave vectors and at $\Gamma$, what does it do in between, and how large is the effect?

\section*{Answer}

\subsection*{The function to be interpolated}

The long-range forces are taken to be dipole--dipole forces; dynamical quadrupoles are left out. The force-constant matrix is $C_{\kappa\kappa'}(\mathbf q)=\sum_{\mathbf r}\Phi_{\kappa\kappa'}(\mathbf r)e^{i\mathbf q\cdot\mathbf r}$, with $\mathbf r$ the vector from atom $\kappa$ to an atom $\kappa'$. The closed forms below are for the CsCl structure, with lattice constant $a=1$ until the example, charges $\pm Z$, isotropic $\epsilon_\infty$, and $\mathbf r=\mathbf R+\mathbf d$, where $\mathbf d=0$ for a same-sublattice pair and $\mathbf d=(\tfrac12,\tfrac12,\tfrac12)$ for a cross pair. One derivative of the Coulomb energy with respect to each end of the pair gives $-\partial_a\partial_b(1/r)$, so
\begin{equation}
C=S\pm c\,T,\qquad T_{ab}(\mathbf q;\mathbf d)=\sum_{\mathbf r\ne0}\Big(\frac{\delta_{ab}}{r^3}-\frac{3r_ar_b}{r^5}\Big)e^{i\mathbf q\cdot\mathbf r},
\end{equation}
with $c=Z^2e^2/(4\pi\epsilon_0\epsilon_\infty a^3)$, $S$ the short-range part, and the sign $+$ for same and $-$ for cross pairs. The transform of $1/r$ is $4\pi/K^2$, that of $-\partial_a\partial_b(1/r)$ is $4\pi K_aK_b/K^2$, and Poisson summation turns $T$ into $4\pi\sum_{\mathbf G}(K_aK_b/K^2)e^{-i\mathbf G\cdot\mathbf d}$ with $\mathbf K=\mathbf q+\mathbf G$, made convergent by the Ewald splitting. For a same pair the reciprocal sum also contains the excluded term $\mathbf r=0$, which must be subtracted; in the splitting it is a multiple of $\delta_{ab}$ independent of $\mathbf q$. The term $\mathbf G=0$ is $4\pi f_{ab}$, $f_{ab}=\hat q_a\hat q_b$, and the rest, $T^{\rm an}$, is analytic near $\mathbf q=0$. Every real-space term is traceless, so $\operatorname{tr}T=0$. Cubic symmetry makes $T^{\rm an}(0)=t\,\delta_{ab}$, and $4\pi+3t=0$ gives
\begin{equation}
T_{ab}(\mathbf q\to0)=4\pi\big(f_{ab}-\tfrac13\delta_{ab}\big)
\end{equation}
for both $\mathbf d$. Since $t$ is the same for both pairs, the Coulomb force under a rigid translation cancels and no on-site Coulomb term is needed. The limit depends on direction: $T$ is discontinuous at $\Gamma$, and $C^{\rm na}(\hat{\mathbf q})=\pm4\pi c f$.

\subsection*{The constant replaces one sample}

In an $N\times N\times N$ supercell an atom moves together with its images at superlattice vectors $\mathbf L$, so $\Phi^{\rm SC}(\mathbf r)=\sum_{\mathbf L}\Phi(\mathbf r+\mathbf L)$. At a commensurate point $\mathbf q_j=2\pi\mathbf j/N$ one has $e^{i\mathbf q_j\cdot\mathbf L}=1$, and the sum of $\Phi^{\rm SC}e^{i\mathbf q_j\cdot\mathbf r}$ over one supercell equals $C_j=C(\mathbf q_j)$. At $\mathbf j=0$ a periodic potential carries no macroscopic field, the term $\mathbf K=0$ is absent, and $C_0=C^{\rm an}(0)$. The orthogonality $N^{-3}\sum_{\mathbf R}e^{i(\mathbf q_i-\mathbf q_j)\cdot\mathbf R}=\delta_{ij}$ inverts this:
\begin{equation}
\Phi^{\rm SC}(\mathbf r)=N^{-3}\sum_jC_j\,e^{-i\mathbf q_j\cdot\mathbf r}.
\end{equation}
For general $\mathbf q$ an image must be chosen for each pair. The shortest one is taken, and equally short images share the weight $w_{\mathbf r}$, which sums to one. Inserting $\Phi^{\rm SC}$ and exchanging the sums,
\begin{equation}
C^{\rm plain}(\mathbf q)=\sum_jC_jK_{\mathbf d}(\mathbf q-\mathbf q_j),\qquad K_{\mathbf d}(\mathbf q)=N^{-3}\sum_{\mathbf r}w_{\mathbf r}e^{i\mathbf q\cdot\mathbf r}.
\end{equation}
The constant $C^{\rm na}(\hat{\mathbf q})/N^3$, with $\mathbf q$ in the first zone, passes through the same sum and gives $C^{\rm na}(\hat{\mathbf q})K_{\mathbf d}(\mathbf q)$. This is the kernel that multiplies $C_0$, hence
\begin{equation}
C^{\rm mix}(\mathbf q)=\big[C^{\rm an}(0)+C^{\rm na}(\hat{\mathbf q})\big]K_{\mathbf d}(\mathbf q)+\sum_{j\ne0}C_jK_{\mathbf d}(\mathbf q-\mathbf q_j).
\label{mix}
\end{equation}
The method is trigonometric interpolation in which the $\Gamma$ sample is the limit of $C$ along $\hat{\mathbf q}$.

At the argument $\mathbf q_i-\mathbf q_j$ all images of a pair have the same phase and their weights add to one, so $K_{\mathbf d}=e^{i(\mathbf q_i-\mathbf q_j)\cdot\mathbf d}\delta_{ij}=\delta_{ij}$. For $i\ne0$ Eq.~\eqref{mix} gives $C_i$, and the constant drops out. As $\mathbf q\to0$ along $\hat{\mathbf q}$, $K_{\mathbf d}$, a finite sum of exponentials, is continuous, so $K_{\mathbf d}(\mathbf q-\mathbf q_j)\to\delta_{j0}$ and $C^{\rm mix}\to C^{\rm an}(0)+C^{\rm na}(\hat{\mathbf q})$, the true limit in that direction. Neither argument uses the crystal structure, and neither constrains the slope or curvature of $C^{\rm mix}$. A direct test with supercell Ewald sums and a search for shortest images, $N=3,4$, agrees with the unit-cell $T$ to $8\times10^{-15}$ on the grid and $3\times10^{-9}$ at $|\mathbf q|\sim10^{-5}$, and with Eq.~\eqref{mix} to $10^{-14}$ at random $\mathbf q$, in units $a^{-3}$.

The added term oscillates with $K_{\mathbf d}$; in the trace this oscillation cancels one that plain interpolation already has. The samples $j\neq0$ are traceless and the plain $\Gamma$ sample has trace $-4\pi$, so $\operatorname{tr}T^{\rm plain}=-4\pi K_{\mathbf d}(\mathbf q)$. The added term has trace $+4\pi K_{\mathbf d}(\mathbf q)$ and removes this oscillation at every $\mathbf q$, as tested. The error in $T$ that survives at large $N$, derived below, arises because each sample $j\ne0$ contains $4\pi f(\hat{\mathbf q}_j)$ for its own direction, not for $\hat{\mathbf q}$. The cancellation in the trace does not carry over to single components: at the midpoints of $[110]$ beyond the second, the error in $T_{xy}$ nearly equals the added term.

\subsection*{The kernel}

The shortest images fill a cube of side $N$, with weights $\tfrac12,\tfrac14,\tfrac18$ on faces, edges and corners, so $K_{\mathbf d}$ is a product of three one-dimensional kernels. If the coordinates are the $N$ points from $-(N-1)/2$ to $(N-1)/2$ (midpoint weights), the geometric sum gives $k_{\rm M}$. If they run from $-N/2$ to $N/2$ with half weight at the ends (trapezoid weights), the set is the average of the midpoint set shifted by $\pm\tfrac12$, which multiplies the sum by $\cos(x/2)$:
\begin{equation}
k_{\rm M}(x)=\frac{\sin(Nx/2)}{N\sin(x/2)},\qquad k_{\rm T}(x)=k_{\rm M}(x)\cos(x/2).
\end{equation}
For even $N$ the integer coordinates of same pairs are trapezoidal and the half-integer ones of cross pairs are midpoint; odd $N$ swaps them.

\subsection*{On a cube axis the method converges exponentially}

For $\mathbf q=(x,0,0)$ the $y$ and $z$ kernels vanish unless $j_2=j_3=0$, so only samples on the same axis contribute, and they share $f=\hat x\hat x$. Consider the cross pair and sum plane by plane, $T_{xx}=\sum_mP(m)e^{ixm}$ with half-integer $m$. Since $\int\frac{dk}{2\pi}\frac{4\pi e^{ikm}}{k^2+G^2}=2\pi e^{-G|m|}/G$, the sum of $1/r$ over a plane is $2\pi\sum_{\mathbf G_\perp\neq0}G^{-1}e^{-G|m|}\cos(\mathbf G_\perp\cdot\boldsymbol\rho)$ plus a term linear in $|m|$, with $\boldsymbol\rho=(\tfrac12,\tfrac12)$. Applying $-\partial_m^2$ removes the linear term, and the four shortest vectors, $G=2\pi$ with cosine $-1$, give $P(m)\approx2\pi\cdot4\cdot2\pi\,e^{-2\pi|m|}=16\pi^2e^{-2\pi|m|}$. The plane series converges absolutely, so $T_{xx}$ is smooth through $x=0$, where its value is the longitudinal limit, which is the sample that the method supplies. Planes inside the cube are reproduced. A plane outside is folded back, $e^{ixm}\to e^{ix(m\mp N)}$, because the two agree on the grid. For even $N$ the first such planes are $m=\pm(N+1)/2$, and
\begin{align}
\Delta T_{xx}&\approx2P\Big[\cos\frac{(N-1)x}{2}-\cos\frac{(N+1)x}{2}\Big]\nonumber\\
&=64\pi^2e^{-\pi(N+1)}\sin\frac{Nx}{2}\sin\frac x2 .
\end{align}
At $x=\pi/N$ this gives $3.643\times10^{-5}$ for $N=4$ and $4.601\times10^{-8}$ for $N=6$, against $3.652\times10^{-5}$ and $4.624\times10^{-8}$ from the lattice sums, which include the further planes and shells.

\subsection*{Off the axes the error keeps its size}

Put $\mathbf q=2\pi\mathbf s/N$ and let $N\to\infty$ at fixed $\mathbf s$. Both kernels tend to $\operatorname{sinc}s=\sin\pi s/(\pi s)$. Across a fixed number of grid steps $T^{\rm an}$, which is even in $\mathbf q$, changes by $O(N^{-2})$, and the singularities at other $\mathbf G$ recede by $N$ steps; that both effects are negligible is checked numerically below, not proved. With $\sum_j\operatorname{sinc}(s-j)=1$ the error is $\Delta T\to4\pi E$,
\begin{equation}
E(\mathbf s)=\sum_{\mathbf j\ne0}\big[f(\hat{\mathbf j})-f(\hat{\mathbf s})\big]\prod_{i=1}^3\operatorname{sinc}(s_i-j_i).
\end{equation}
Because $f$ depends on direction alone, $N$ has disappeared. A larger supercell pulls the distortion toward $\Gamma$ without reducing it, as in the Gibbs phenomenon.

For $s_3=0$ only $j_3=0$ contributes and $E_{xy}$ can be summed. Let $h(z)$ be rational, bounded at infinity, with simple poles off the real axis. The integral of $h(z)/[(z-s)\sin\pi z]$ over squares crossing the real axis at large half-integers vanishes as they grow, so the residues add to zero. The pole $z=s$ gives $h(s)/\sin\pi s$. The pole $z=j$ gives $(-1)^jh(j)/[\pi(j-s)]=-h(j)\operatorname{sinc}(s-j)/\sin\pi s$. With $\mathcal R$ the residues at the poles of $h$,
\begin{equation}
\sum_jh(j)\operatorname{sinc}(s-j)=h(s)+\mathcal R\sin\pi s ,
\end{equation}
and $h=1$ proves the sum rule used above. On the row $j_2=b\ne0$, $f_{xy}=h(j_1)$ with $h(z)=zb/(z^2+b^2)$, whose residue is $b/2$ at both $z=\pm ib$. With $\sin(\pm i\pi b)=\pm i\sinh\pi b$,
\begin{equation}
\mathcal R=\frac{b}{2i\sinh\pi b}\Big[\frac1{ib-s}+\frac1{ib+s}\Big]=-\frac{b^2}{(b^2+s^2)\sinh\pi b},
\end{equation}
where the bracket equals $-2ib/(b^2+s^2)$. Each row thus yields $s_1b/(s_1^2+b^2)+\mathcal R\sin\pi s_1$. The first piece is summed over $b$ with $\operatorname{sinc}(s_2-b)$ by the same rule, the roles of variable and parameter exchanged; it vanishes at $b=0$, as do the samples of that row away from $\Gamma$. The result is $f_{xy}(\hat{\mathbf s})$ minus $s_1^2\sin\pi s_2/(s^2\sinh\pi s_1)$, with $s^2=s_1^2+s_2^2$. Adding the $\Gamma$ sample and subtracting the exact $f_{xy}(\hat{\mathbf s})=s_1s_2/s^2$,
\begin{align}
E_{xy}={}&\frac{s_1s_2}{s^2}\operatorname{sinc}s_1\operatorname{sinc}s_2-\frac{s_1^2\sin\pi s_2}{s^2\sinh\pi s_1}\nonumber\\
&-\sin\pi s_1\sum_{b\ne0}\frac{b^2\operatorname{sinc}(s_2-b)}{(b^2+s_1^2)\sinh\pi b}.
\label{E}
\end{align}
The expression is not visibly symmetric in $s_1\leftrightarrow s_2$, though the defining sum is; the symmetry was tested at $(0.3,0.7)$. At $s_1=s_2=\tfrac12$, pairing $b$ with $-b$ through $\operatorname{sinc}(\tfrac12-b)-\operatorname{sinc}(\tfrac12+b)=(-1)^{b+1}8b/[\pi(4b^2-1)]$,
\begin{equation}
E_{xy}=\frac2{\pi^2}-\frac1{2\sinh(\pi/2)}-\sum_{b\ge1}\frac{(-1)^{b+1}\,32b^3}{\pi(16b^4-1)\sinh\pi b}=-0.0723 .
\end{equation}
The lattice values of $\Delta T_{xy}/4\pi$ for the same pair are $-0.11897$, $-0.08441$, $-0.07533$, $-0.07246$ for $N=4,8,16,64$. Their distances from $-0.07227$ are $0.0467$, $0.0121$, $0.0031$, $0.0002$, falling about as $N^{-2}$. An extrapolation in $N^{-2}$ from $N=32,64$ was tested against Eq.~\eqref{E} for both pairs at three values of $\mathbf s$, with tolerance $5\times10^{-4}$.

On $[110]$ the samples with $j_3=0$ obey $f_{xx}+f_{yy}=1$, so $E_{xx}+E_{yy}=0$, and the mirror $x\leftrightarrow y$ makes $E_{xx}=E_{yy}=0$. The eigenvalues of $E$ are $+E_{xy}$ for polarization $[110]$ and $-E_{xy}$ for $[1\bar10]$: LO and in-plane TO move oppositely. At $s_1=s_2=\tfrac12$ the splitting shrinks. The samples $(1,0,0)$ and $(0,1,0)$, which have $f_{xy}=0$ where $\tfrac12$ is wanted, contribute $-4/\pi^2=-0.405$ to $E_{xy}$, and all the other samples together give back $+0.333$. At the next midpoints $E_{xy}$ is $+0.0468$ at $s_1=s_2=1.5$ and $+0.0083$ at $2.5$, so the sign changes once among these three and does not alternate. The reason is in Eq.~\eqref{E}: at diagonal midpoints the first term is $1/(2\pi^2s_1^2)>0$, equal to $0.0081$ at $s_1=2.5$, the second falls exponentially, and in the third each pair $\pm b$ falls as $s_1^{-4}$. The first term is the added constant's own contribution. It is about half of $E_{xy}$ at $s_1=1.5$ and dominates at the diagonal midpoints farther from $\Gamma$.

The mixed-space method is exact at the commensurate wave vectors and in the directional limit at $\Gamma$, and it converges exponentially on a cube axis, but off the axes its error keeps its size as the supercell grows. What remains is the effect on the curvature of the optical branches, the sound velocities and the zone face, and the size of the errors in a numerical example.

Numbers in the example were calculated in double precision.
